Independent points and two-shell resolution in EXAFS

EXAFS data known over a wavenumber range Δk, and analysed over a distance range ΔR, contain about

N = 2ΔkΔR/π

independent real numbers. Two neighbouring shells of the same element can be told from one shell with Gaussian broadening when their separation is at least about

δ_res = π/(2Δk).

The two statements are linked by δ_res = ΔR/N: the resolution is the distance range available per independent number. Both are estimates. The count has a soft edge, and the resolution is a working criterion, not an absolute barrier.

**The estimate in a few lines**

A neighbour at distance R contributes a wave sin(2kR + φ) to the EXAFS signal χ(k). Here k is the photoelectron wavenumber, 2kR is the phase gathered on the way out and back, and φ is the phase added by scattering. The data run from k_min to k_max, and Δk = k_max − k_min.

Take two distances that differ by x. Across the data their phases drift apart by 2xΔk. A drift of one full cycle, 2xΔk = 2π, makes the two waves clearly different, so distinct distances are spaced by x = π/Δk. A range ΔR holds ΔR/(π/Δk) = ΔkΔR/π of them. Each wave has an amplitude and a phase, which are two real numbers, and this gives N = 2ΔkΔR/π.

For two shells separated by δ, the phase difference at wavenumber k is 2kδ. The waves cancel when it equals π, at k = π/(2δ). Placing this beat node at k = Δk gives δ = π/(2Δk). Equivalently, the phase difference then changes by 2Δkδ = π, half a cycle, across the data.

This argument leaves three questions open: whether the count survives when the distances are not restricted to a grid, whether the node really lies inside the data, and why a node should decide the matter.

**Distances that the data can separate**

The similarity of two waves on the data range is measured by their overlap. With k_c = (k_min + k_max)/2 for the centre of the range, put k = k_c + q. Then

(1/Δk) ∫ exp(2ikx) dk = exp(2ik_c x) (1/Δk) ∫ exp(2iqx) dq,

where q runs from −Δk/2 to Δk/2. The last integral is [exp(ixΔk) − exp(−ixΔk)]/(2ix) = sin(xΔk)/x. The modulus of the overlap is therefore

|sin(xΔk)/(xΔk)|.

It is 1 at x = 0 and first vanishes at x = π/Δk, which confirms the spacing. At half that spacing, x = π/(2Δk), it is 2/π ≈ 0.64. Apart from a constant phase, two shells at the resolution limit thus still produce rather similar waves.

The grid also shows where added constants come from. A range divided into ΔkΔR/π intervals has one more grid point than intervals. Counting both end points adds one distance, hence two real numbers, and changes N to N + 2. That is a convention about the edges of the range, and the next derivation shows how soft those edges are.

**The count without a grid**

Let the signal contain any distances between R_a and R_b, with ΔR = R_b − R_a and R_a > 0:

s(k) = √(2/π) ∫ [α(R) cos(2kR) + β(R) sin(2kR)] dR.

The functions α and β are real. The prefactor is chosen to make the energy simple. If s(k) is continued to all k from −∞ to ∞,

∫ cos(2kR) cos(2kR′) dk = ½ ∫ {cos[2k(R − R′)] + cos[2k(R + R′)]} dk = (π/2) δ(R − R′).

Here δ(R − R′) is the Dirac delta function. The first term gives ½ · 2π δ(2R − 2R′), and δ(2u) = δ(u)/2. The second gives nothing because R + R′ > 0. Two sines give the same result, and a sine with a cosine gives zero by symmetry. Hence

∫ s² dk over all k = ∫ (α² + β²) dR.

The measurement sees the part of s inside the data window. We look for signal shapes, or modes, whose energy fraction λ inside the window is stationary. A mode with λ near 1 is well recorded. A mode with λ near 0 lies almost wholly outside, and its amplitude reaches the data reduced by √λ, where noise hides it. The number of independent numbers is taken as the number of modes with λ above ½.

Write the signal on the window as s = Wc, where c stands for the pair (α, β) and W is the integral above with k restricted to the window. Then λ = |Wc|²/|c|², and making this stationary with respect to c gives WᵀWc = λc. Applying W to both sides gives WWᵀs = λs. The fractions are therefore the eigenvalues, on the window, of the kernel of WWᵀ, which is formed by multiplying the waves at k and k′ and summing over distance:

K(k,k′) = (2/π) ∫ [cos(2kR) cos(2k′R) + sin(2kR) sin(2k′R)] dR
= (2/π) ∫ cos[2R(k − k′)] dR.

The sum of the eigenvalues is the trace. Since K(k,k) = 2ΔR/π,

Σλ = ∫ K(k,k) dk = 2ΔkΔR/π = N.

A sum equal to N would not count modes if most eigenvalues had middling values. The quantity Σλ(1 − λ) measures how many do. On the whole k axis K is a projection, by the orthogonality just shown, so ∫K(k,k′)² dk′ over all k′ equals K(k,k). Subtracting the part with k′ inside the window leaves

Σλ(1 − λ) = ∫ dk (k inside) ∫ dk′ (k′ outside) K(k,k′)².

This is an edge effect. With u = |k − k′| and the mean distance R_m = (R_a + R_b)/2, the integral over R gives

K = (2/π) sin(ΔR u) cos(2R_m u)/u.

So |K| is no larger than 2ΔR/π and no larger than 2/(πu). For a given u, the pairs that straddle one edge of the window have k within a length min(u, Δk). One edge therefore contributes ∫ min(u, Δk) K² du. For ΔkΔR > 1, use the first bound on K up to u = 1/ΔR and the second beyond it:

- from u = 0 to 1/ΔR: at most (4/π²) · ½,
- from 1/ΔR to Δk: at most (4/π²) ln(ΔkΔR),
- beyond Δk: at most (4/π²) · 1.

Adding the two edges,

Σλ(1 − λ) ≤ (8/π²) [3/2 + ln(ΔkΔR)].

Now compare N with the number of eigenvalues above ½. Replacing each λ by 1 or 0, whichever is nearer, costs the smaller of λ and 1 − λ. This is at most 2λ(1 − λ), because the larger of the two is at least ½. The count therefore differs from N by at most twice the bound above. The difference grows no faster than a logarithm, while N grows in proportion to ΔkΔR. For large N the count is N to leading order.

Direct calculation of the eigenvalues for four windows gives:

- k 3–13 Å⁻¹, R 1–3 Å: N = 12.7, count 12
- k 3–15 Å⁻¹, R 1–3 Å: N = 15.3, count 16
- k 3–15 Å⁻¹, R 1–5 Å: N = 30.6, count 30
- k 2–18 Å⁻¹, R 1–6 Å: N = 50.9, count 51

In each case ten eigenvalues lie between 0.01 and 0.99. The edge is thus several modes wide, and where one cuts it depends on the noise. An argument over N or N + 2 lies within this softness. Sampling the same window more finely can reduce random noise, but it does not add well-recorded modes, since these are set by the wavenumber window and the distance range.

**The beat of two shells**

Let the shells lie at R₁ and R₂ = R₁ + δ, with mean distance R̄. For atoms of the same element we take the same φ(k). If their amplitudes are also equal, the identity sin a + sin b = 2 sin[(a + b)/2] cos[(a − b)/2] gives

A sin(2kR₁ + φ) + A sin(2kR₂ + φ) = 2A sin(2kR̄ + φ) cos(kδ).

The half-difference of the phases is −kδ, and the cosine is even. The pair looks like one shell at the mean distance, multiplied by a slow beat factor. Its nodes are at

k = (n + ½)π/δ, n = 0, 1, 2, …

and the first is k₁ = π/(2δ).

Real amplitudes differ a little, because a more distant shell scatters more weakly. In the single-scattering model used here, with n atoms in each shell,

A_j ∝ n exp(−2R_j/Λ)/R_j²,

where Λ is the mean free path. Factors common to both shells, including the disorder factor exp(−2k²σ²) with distance variance σ², are left out. The envelope is the modulus of A₁ exp(2ikR₁) + A₂ exp(2ikR₂), whose square is

A₁² + A₂² + 2A₁A₂ cos(2kδ).

If A₁/A₂ does not depend on k, this is smallest, relative to the common factors, when cos(2kδ) = −1. The minimum stays at k = π/(2δ), but it is no longer zero. Relative to a single shell of strength A₁ + A₂, its depth is

|A₁ − A₂|/(A₁ + A₂).

Two conditions matter here. If the shells have different variances, the amplitude ratio changes with k and the minimum moves. If they contain different elements, the cancellation condition becomes 2kδ + φ₂(k) − φ₁(k) = π or another odd multiple of π, and using k₁ = π/(2δ) would give a wrong separation.

**Is the node inside the data?**

The node occurs at a definite k, not at a distance from the start of the data. The weakest condition for the first node to lie at or below k_max is therefore δ ≥ π/(2k_max), which is a smaller separation than π/(2Δk). At that weaker limit the node sits on the last data point, where one sees a decline but no recovery. At δ = δ_res it sits at k = Δk. This is inside the data if Δk ≥ k_min, and the data then continue beyond it by k_max − Δk = k_min. The form with Δk is the more cautious one, and it is the one that matches the count.

It also carries a guarantee if k_max ≥ 3k_min: every δ ≥ π/(2Δk) then puts at least one node inside the data. The condition on δ means k₁ ≤ Δk. If k₁ ≥ k_min, the first node is inside, because Δk ≤ k_max. If k₁ < k_min, let (2n − 1)k₁, with n ≥ 1, be the last node below k_min. The next node is at or above k_min, and it equals the last one times (2n + 1)/(2n − 1). This factor is at most 3, so the next node lies below 3k_min and hence inside the data.

For a shorter range the guarantee can fail. With data from 6 to 15 Å⁻¹, π/(2Δk) = 0.175 Å. A separation of 0.286 Å is larger than this, yet its nodes are at 5.5 and 16.5 Å⁻¹, on either side of the data. The smallest value of the equal-shell envelope inside the range is 0.14 of its maximum.

**Why the node decides**

When kδ is small throughout the data, two shells imitate one shell with more disorder. Two equal shells at ±δ/2 from their mean have a distance variance of δ²/4. Put into the disorder factor, this extra variance damps a single shell by

exp(−2k²δ²/4) = exp(−k²δ²/2).

With x = kδ, compare this with the beat factor:

cos x = 1 − x²/2 + x⁴/24 − …
exp(−x²/2) = 1 − x²/2 + x⁴/8 − …

The two agree through second order, and their difference is

cos x − exp(−x²/2) = −x⁴/12 + …

Adjusting the amplitude and variance of the single shell changes its envelope, to leading order, by a constant and by a term in k². Neither can remove a k⁴ term over the whole range. For two equal shells with small kδ the misfit therefore falls as δ⁴, so halving the separation makes the evidence for two shells about sixteen times weaker.

At the node the imitation by a Gaussian breaks down. There x = π/2, the beat factor is zero, and the Gaussian with variance δ²/4 is still exp(−π²/8) = 0.29. Between the first node and the second the beat factor is negative, whereas a Gaussian keeps its sign. A broad, flat-topped distribution of distances can have the same first node and sign change, so the node alone does not prove that there are two shells.

**Comparison with synthetic data**

Take data from 3 to 15 Å⁻¹ and distances from 1 to 3 Å, so that Δk = 12 Å⁻¹ and ΔR = 2 Å. Then

N = 2 × 12 × 2/π = 15.3,
δ_res = π/(2 × 12) = 0.131 Å = 13.1 pm.

The ratio ΔR/N = 2/15.3 = 0.131 Å agrees, as it must. The weaker limit π/(2k_max) is 0.105 Å.

The model has three atoms in each shell, σ² = 0.003 Å² and Λ = 8 Å, with a smooth scattering phase common to both shells. The real signal χ(k) is weighted by k², tapered by a sin² window over the whole data range, Fourier transformed, limited to distances from 0.4 to 3.4 Å, and transformed back to give its envelope. The envelope is divided by that of a single shell at the mean distance, of strength A₁ + A₂ and treated in the same way. This removes the common k dependence and leaves the beat. Other tapers and distance limits can move the minimum by a few per cent and change its depth.

For shells at 2.00 and 2.20 Å the node should lie at π/(2 × 0.20) = 7.85 Å⁻¹. The minimum is found at 7.85 Å⁻¹, and inverting the formula returns a separation of 0.200 Å. The amplitude ratio is

A₂/A₁ = (2.00/2.20)² exp(−2 × 0.20/8) = 0.826 × 0.951 = 0.786,

so the expected depth is (1 − 0.786)/(1 + 0.786) = 0.120. The filtered data also give 0.120.

When the second shell is moved to 2.131 Å, the separation equals δ_res. The node is then found at 12.0 Å⁻¹, which is Δk, as the criterion requires.

To see what the node is worth, one shell with Gaussian broadening was fitted to two shells of equal amplitude, with its strength, distance and variance free. The misfit is the root-mean-square residual relative to the root-mean-square signal, with weight k²:

- δ = 0.125 δ_res: 0.0019 %
- δ = 0.25 δ_res: 0.033 %
- δ = 0.5 δ_res: 0.68 %
- δ = δ_res: 28 %

The first doubling raises the misfit by a factor of 17, close to the 16 of the fourth-power law. Later doublings raise it faster, partly because kδ is no longer small and partly because the beat weakens the signal to which the misfit is referred. The fitted extra variance is 1.01 times δ²/4 at the smallest separation and 2.03 times at δ_res, where the small-separation picture no longer holds. In this model, an error of one per cent of the signal in the background or the scattering amplitude is, at half the limit, larger than the whole difference between two equal shells and one Gaussian-broadened shell. At the limit that difference is more than a quarter of the signal, but it becomes smaller with stronger disorder or a scattering amplitude that falls with k. It also holds only against a Gaussian: a single flat-topped distribution of distances can fit the same two shells to about 0.5 %.

**What the two numbers do and do not promise**

The resolution is not the width of a peak in the Fourier transform. For an untapered wave of constant amplitude on this data range, the peak is 0.316 Å wide at half maximum, 2.4 times δ_res. Two shells at the limit give strongly overlapping complex peaks, and the shape of their sum depends on their relative phase. Their separation has to come from a fit or from the beat, not from reading off two peak positions.

Nor is δ_res an absolute limit. With noise-free data and a perfectly known model, even the tiny misfit at 0.125 δ_res would rule out a single Gaussian-broadened shell. For the data range and model used here, the criterion marks the region where the departure from a single Gaussian-broadened shell grows from something small errors can hide to a large part of the signal. When k_min is a large fraction of k_max, this change can come well below δ_res.

Finally, N limits the number of fitted parameters but does not make each of them measurable. Two shells with a strength, a distance and a variance each, plus one common energy shift, need seven parameters. This is below the 15 available for the whole range from 1 to 3 Å, but the pair fills only part of that range. Moreover, for δ well below π/(2k_max), separation and variance have almost the same effect on the data. The count says roughly how many numbers the data hold; the beat gives the separation if the distances are known to form two discrete shells of the same element with equal variances.

The synthetic data contain no noise, multiple scattering or background error, and both shells have the same disorder. The numerical check therefore confirms the count and the beat relation within this model, and does not give the uncertainty of a real measurement.

Computed values

The listing of the program is left out; the values it computed are these.

```
k window: 3.0 to 15.0 1/angstrom, width 12.0
R range: 1.0 to 3.0 angstrom, width 2.0
N = 2 Dk DR/pi: 15.28
delta_res = pi/(2 Dk): 0.1309 angstrom = 13.09 pm
pi/(2 k_max): 0.1047 angstrom
k 3-15 1/angstrom, R 1-3 angstrom: N 15.28, eigenvalues >0.5: 16, in 0.01-0.99: 10
k 3-13 1/angstrom, R 1-3 angstrom: N 12.73, eigenvalues >0.5: 12, in 0.01-0.99: 10
k 3-15 1/angstrom, R 1-5 angstrom: N 30.56, eigenvalues >0.5: 30, in 0.01-0.99: 10
k 2-18 1/angstrom, R 1-6 angstrom: N 50.93, eigenvalues >0.5: 51, in 0.01-0.99: 10
orthogonal distance spacing pi/Dk: 0.2618 angstrom
wave overlap at delta_res: 0.637
Fourier peak full width at half maximum: 0.316 angstrom
peak width / delta_res: 2.41
model: 3 atoms per shell, sigma2 0.003 angstrom^2, mfp 8.0 angstrom
shells at 2.0000 and 2.2000 angstrom:
  node measured 7.85, formula 7.85 1/angstrom
  separation from measured node: 0.2001 angstrom
  relative depth measured 0.120, formula 0.120
shells at 2.0000 and 2.1309 angstrom:
  node measured 12.00, formula 12.00 1/angstrom
  separation from measured node: 0.1309 angstrom
  relative depth measured 0.079, formula 0.080
largest envelope minimum, delta from 1 to 5 delta_res: 0.0014
short window 6-15 1/angstrom: pi/(2 Dk) 0.1745 angstrom
  delta 0.2856 angstrom has no node, envelope minimum 0.142
delta/delta_res 0.125: single-shell misfit 0.00193 %, extra variance/(delta^2/4) 1.010
delta/delta_res 0.250: single-shell misfit 0.03290 %, extra variance/(delta^2/4) 1.040
delta/delta_res 0.500: single-shell misfit 0.68437 %, extra variance/(delta^2/4) 1.182
delta/delta_res 1.000: single-shell misfit 27.57499 %, extra variance/(delta^2/4) 2.030
misfit growth on doubling delta from 0.125 delta_res: 17.05
Gaussian damping at the node, exp(-pi^2/8): 0.291
finished without a failed check
```
